# Choosing a Transmission Formula for Image-Rounded Oxide Barriers

An electron reaches the top of an image-rounded oxide barrier with zero energy to spare. Numerical integration gives it a transmission of 0.518, the Kemble formula gives 0.500, and the WKB formula gives 1. Now the effective mass in the metal is changed from 1 to 0.15 free-electron masses and the barrier is left alone. The numerical value falls to 0.249, while Kemble still gives 0.500. The first agreement therefore needs an explanation as much as the later disagreement does.

A program that computes injection into a dielectric may let its user choose among these three ways of finding the transmission \(T(E)\). This guide derives each choice and says when it can be used.

## The barrier

The electron moves along \(x\), normal to the interface. Energies are counted from the metal's Fermi level. At distance \(x\) from the metal, the image charge lies \(2x\) away and attracts with force \(e^2/[4\pi\varepsilon_0\varepsilon_r(2x)^2]\). Integrating from infinity gives the energy \(-C/x\), with \(C=e^2/(16\pi\varepsilon_0\varepsilon_r)\). Hence

\[
V(x)=\phi-Fx-\frac Cx .
\]

Here \(\phi\) is the barrier without image force and \(F\) is the electron charge times the field. The metal has a flat band whose bottom lies \(W\) below the Fermi level. The potential is cut at \(x_c\), where it meets that bottom: \(Fx_c^2-(\phi+W)x_c+C=0\), smaller root.

The example takes rough values for a TiN gate on a hafnium-oxide-like film: \(\phi=2.4\) eV, \(W=5\) eV, optical \(\varepsilon_r=4.5\), oxide mass \(m=0.15\,m_e\), metal mass \(m_m=m_e\), and a field of 3 MV/cm, so \(F=0.3\) eV/nm. Then \(C=0.0800\) eV nm and \(x_c=0.0108\) nm. So small an \(x_c\) is a convention of the model, since a classical image force has no meaning at that distance.

At the top \(V'=-F+C/x^2=0\), so

\[
x_m=\sqrt{C/F}=0.516\text{ nm},\qquad V_m=\phi-2\sqrt{CF}=2.090\text{ eV}.
\]

The image force lowers the barrier by 0.310 eV. With \(\beta=2m/\hbar^2=3.937\) eV\(^{-1}\)nm\(^{-2}\) and \(V''(x_m)=-2C/x_m^3\), the inverted oscillator that fits the top has

\[
\hbar\omega=\hbar\sqrt{\frac{2C}{m x_m^3}}=\sqrt{\frac{4C}{\beta x_m^3}}=0.768\text{ eV}.
\]

This exceeds the lowering itself. For a parabola, the Kemble formula derived below rises from 0.1 to 0.9 over \((\ln 9/\pi)\hbar\omega=0.54\) eV, so the threshold is smeared over more than the lowering.

## The numerical choice

In the oxide \(\psi''=g\psi\), with \(g=\beta(V-E)\). On a grid of step \(h\), adding the Taylor series to both sides gives

\[
\psi_{n+1}+\psi_{n-1}=2\psi_n+h^2\psi_n''+\frac{h^4}{12}\psi_n''''+O(h^6).
\]

The fourth derivative is the second derivative of \(g\psi\), so \(h^2\psi_n''''=(g\psi)_{n+1}-2(g\psi)_n+(g\psi)_{n-1}+O(h^4)\). Put \(t=h^2g/12\) and collect terms:

\[
(1-t_{n+1})\psi_{n+1}+(1-t_{n-1})\psi_{n-1}=(2+10t_n)\psi_n .
\]

With \(z=(1-t)\psi\) and \(2+10t=12-10(1-t)\), this is Numerov's recursion, solved here for the next point to the left:

\[
z_{n-1}=\left(\frac{12}{1-t_n}-10\right)z_n-z_{n+1}.
\]

The error per step is of order \(h^6\). A second-order recursion sums it twice over a number of steps proportional to \(1/h\), which leaves a global error of order \(h^4\). Once \(h\) is small enough, halving it divides the error by about 16.

**Start.** For any smooth \(\xi(x)\) and \(\psi=\xi'^{-1/2}\Phi(\xi)\), two differentiations give

\[
\psi''=\xi'^{3/2}\Phi''+\left(\frac{3\xi''^2}{4\xi'^2}-\frac{\xi'''}{2\xi'}\right)\psi, \tag{1}
\]

because the two terms in \(\Phi'\) cancel. Choose \(\xi'=k=\sqrt{\beta(E-V)}\) and \(\Phi=e^{i\xi}\). Then \(\psi''=-k^2\psi\) apart from the bracket, which is small beside \(k^2\) if \(1/k\) changes slowly, \(|d(1/k)/dx|\ll1\). This holds far out in the field, here at 30 nm. The outgoing wave is \(\psi=k^{-1/2}e^{i\int k\,dx}\). Since \(\psi'=(ik-k'/2k)\psi\) and \(|\psi|^2=1/k\), it has \(\operatorname{Im}\psi^*\psi'=1\), and this quantity is conserved for real \(g\).

The integration runs towards the metal. Under the barrier the wanted solution grows in that direction, so rounding errors do not overtake it.

**Finish.** At \(x_c\) the slope is needed. From \(\psi_+-\psi_-=2h\psi'+\tfrac{h^3}{3}\psi'''+O(h^5)\) and \(\psi''_+-\psi''_-=2h\psi'''+O(h^3)\),

\[
\psi'=\frac{\psi_+-\psi_--\tfrac{h^2}{6}(g_+\psi_+-g_-\psi_-)}{2h}+O(h^4).
\]

The point \(x_c-h\) uses the formula for \(V\) continued inwards, so \(h\) must be smaller than \(x_c\). The example uses \(h=0.001\) nm.

In the metal \(\psi=ae^{ik_m(x-x_c)}+be^{-ik_m(x-x_c)}\), with \(k_m=\sqrt{2m_m(E+W)}/\hbar\). Continuity of \(\psi\) and of \(\psi'/\text{mass}\), which conserves current, gives \(a+b=\psi_c\) and \(ik_m(a-b)=(m_m/m)\psi_c'\). Therefore

\[
a=\frac{\psi_c}{2}(1+Y),\qquad Y=\frac{m_m}{m}\frac{\psi_c'}{ik_m\psi_c}.
\]

The transmitted current is \(\hbar/m\) and the incident one \(\hbar k_m|a|^2/m_m\). Also \(\operatorname{Re}Y=(m_m/m)/(k_m|\psi_c|^2)\), because \(\operatorname{Im}\psi_c^*\psi_c'=1\). The ratio of currents becomes

\[
T=\frac{m_m}{m\,k_m|a|^2}=\frac{4\operatorname{Re}Y}{|1+Y|^2}. \tag{2}
\]

The oxide fixes \(\psi_c'/\psi_c\), and the metal enters through \(m_m/k_m\) and the position of \(x_c\).

## The Kemble and WKB choices

Both formulas use the barrier action \(K=\int_{x_1}^{x_2}\sqrt{\beta(V-E)}\,dx\) between the turning points.

**Parabola.** Let \(V=V_m-\tfrac12m\omega^2y^2\), \(\xi=y\sqrt{m\omega/\hbar}\) and \(\epsilon=(E-V_m)/\hbar\omega\). Then \(\Phi''+(\xi^2+2\epsilon)\Phi=0\). With \(z=\sqrt2e^{-i\pi/4}\xi\) this reads \(\Phi_{zz}=(z^2/4-i\epsilon)\Phi\). Set \(\nu=i\epsilon-\tfrac12\) and try

\[
\Phi=e^{-z^2/4}I(z),\qquad I=\int_0^\infty t^{-\nu-1}e^{-t^2/2-zt}dt .
\]

Substitution requires \(I''-zI'+\nu I=0\). Indeed

\[
I''-zI'=\int_0^\infty t^{-\nu}(t+z)e^{-t^2/2-zt}dt=-\int_0^\infty t^{-\nu}\frac{d}{dt}e^{-t^2/2-zt}dt=-\nu I,
\]

by parts; the boundary terms vanish because \(\operatorname{Re}(-\nu)=\tfrac12\).

For \(\xi\to+\infty\), small \(t\) dominates and \(I\to\Gamma(-\nu)z^\nu\). As \(e^{-z^2/4}=e^{i\xi^2/2}\), this is a purely outgoing wave. For \(\xi\to-\infty\), \(z\) has phase \(3\pi/4\). Turn the path to \(t=e^{-i\pi/4}s\), where the exponent is \(i(s^2/2-\sqrt2|\xi|s)\). The stationary point \(s=\sqrt2|\xi|\) gives \(e^{-i\xi^2}\), hence \(\Phi\propto e^{-i\xi^2/2}\), the incident wave. The end \(s=0\) again gives \(\Gamma(-\nu)z^\nu e^{i\xi^2/2}\), now a reflected wave. The phase of \(z\) has grown by \(\pi\), so

\[
\frac{\text{reflected}}{\text{transmitted}}=e^{i\pi\nu}=-i\,e^{-\pi\epsilon},\qquad \frac{R}{T}=e^{-2\pi\epsilon}.
\]

With \(R+T=1\), \(T=1/(1+e^{-2\pi\epsilon})\). The parabola's action is \(K=\int\sqrt{-2\epsilon-\xi^2}\,d\xi=-\pi\epsilon\), half the area of a circle. Thus

\[
T_{\rm Kemble}=\frac1{1+e^{2K}} .
\]

**Other barriers.** Choose \(\xi(x)\) so that \(\xi'^2(\xi^2+2\epsilon)=\beta(E-V)\). By (1), \(\xi'^{-1/2}\Phi(\xi)\) solves the true equation apart from the bracket. The turning points match if the two actions agree, \(\epsilon=-K/\pi\). Kemble's formula then follows on two conditions: the bracket is negligible, and undisturbed semiclassical waves exist on both sides. For \(K\gg1\) it reduces to \(T_{\rm WKB}=e^{-2K}\). The WKB choice uses that expression up to the top and sets \(T=1\) above it.

**Action of the image barrier.** With \(a_0=(\phi-E)/2F\) and \(b^2=a_0^2-C/F\),

\[
V-E=-\frac Fx\left(x^2-2a_0x+\frac CF\right)=\frac Fx\left[b^2-(x-a_0)^2\right].
\]

Substituting \(x=a_0+bt\) gives

\[
K=\sqrt{\beta F}\;b^2\int_{-1}^{1}\frac{\sqrt{1-t^2}}{\sqrt{a_0+bt}}\,dt ,
\]

evaluated by quadrature. Replacing \(b\) by \(-b\) changes nothing, so \(K\) depends smoothly on \(b^2\) and continues through the top. Above it \(b\) is imaginary, the contributions of \(t\) and \(-t\) are complex conjugates, and \(K\) is real and negative. The quadrature as written needs \(a_0>0\), that is \(E<\phi\). At \(a_0=0\) its straight path meets the singularity at \(x=0\), although \(K\) itself continues smoothly if the path is bent to pass on the positive side of that point.

Near the top let \(\delta=V_m-E\). Then \(a_0-x_m=\delta/2F\), \(b^2\simeq x_m\delta/F\), and the integral tends to \(\pi/(2\sqrt{x_m})\). So \(K\simeq\tfrac{\pi\delta}{2}\sqrt{\beta x_m/F}=\pi\delta/\hbar\omega\), as for the parabola.

## What the three choices give

| \(E-V_m\) (eV) | \(K\) | Numerov | WKB | Kemble |
|---|---|---|---|---|
| −0.8 | 4.57 | 0.000217 | 0.000107 | 0.000107 |
| −0.4 | 1.99 | 0.0314 | 0.0187 | 0.0184 |
| −0.2 | 0.911 | 0.187 | 0.162 | 0.139 |
| −0.1 | 0.433 | 0.344 | 0.421 | 0.296 |
| 0 | 0 | 0.518 | 1 | 0.500 |
| +0.1 | −0.383 | 0.666 | 1 | 0.683 |
| +0.2 | −0.711 | 0.772 | 1 | 0.806 |

For hot electrons spread evenly within 0.2 eV of the top, the mean transmission is 0.503 by Numerov, 0.737 by WKB and 0.488 by Kemble. Relative to Numerov, WKB is 47% too high and Kemble 3% too low. These figures depend on the cut: with an abrupt step to the band bottom placed at 0.03 to 0.2 nm, the Numerov mean is 0.51 to 0.53, WKB is 44 to 39% too high and Kemble 4 to 8% too low. Yet at −0.2 eV WKB is the closer of the two, and at −0.8 eV both are low by half.

### Why the good agreement is not reliable

Kemble's derivation needs a semiclassical incident wave. At \(E=V_m\), the smallest value of \(|d(1/k)/dx|\) between the metal edge and \(0.98x_m\) is 5.1, where it should be far below 1. No such wave exists in the oxide between the metal edge and the top, and \(T\) depends on the metal through (2).

That dependence can be followed with the numbers above. At fixed \(E\), \(W\) and \(x_c\), \(k_m\propto\sqrt{m_m}\), so \(Y\propto\sqrt{m_m}\). Going from \(m_e\) to \(0.15\,m_e\) multiplies \(Y\) by \(s=0.387\). Write (2) as

\[
\frac{4s\operatorname{Re}Y}{T}=1+2s\operatorname{Re}Y+s^2|Y|^2
\]

and insert \(T=0.518\) at \(s=1\) and \(T=0.249\) at \(s=0.387\). The two equations give \(\operatorname{Re}Y\approx0.185\) and \(|Y|^2\approx0.06\). Because \(Y\) is small, a lighter metal mass moves it further from the matched value \(Y=1\), and \(T\) falls.

The same \(Y\) predicts the effect of a deeper metal band. Raising \(W\) from 5 to 10 eV multiplies \(k_m\) by \(\sqrt{12.09/7.09}=1.31\), so \(s=0.77\) and \(T\approx0.43\). The full integration gives 0.426; the estimate leaves out the accompanying shift of \(x_c\). Kemble stays at 0.500 throughout. Its closeness to 0.518 belongs to this pair of metal parameters.

### Where Kemble becomes right

Let both masses equal \(0.15\lambda\,m_e\), with the potential held fixed. All wave numbers grow as \(\sqrt\lambda\), and \(|d(1/k)/dx|\) falls as \(1/\sqrt\lambda\). Over seven energies within \(0.3\hbar\omega\) of the top, with \(\hbar\omega\) rescaled too, the largest \(|T-T_{\rm Kemble}|\) is 0.35, 0.17, 0.020 and 0.0019 for \(\lambda=1,10^2,10^4,10^6\).

The last two steps come mainly from the kink at \(x_c\). Equating logarithmic derivatives there, \(ik(1-2r)\simeq ik-k'/2k\), gives a reflected amplitude \(r=k'/(4ik^2)\propto1/\sqrt\lambda\). It interferes with the barrier's own reflection, so the error is linear in \(r\) and drops tenfold per hundredfold \(\lambda\). To first order the interference changes \(T\) by at most \(2|r|T\sqrt{1-T}\le0.77|r|\). With \(|r|=2.3/\sqrt\lambda\) this is 0.018 and 0.0018 for the last two \(\lambda\), most of the error found.

With unequal masses this limit is not reached. At \(x_c\) the ratio of \(k/\text{mass}\) across the interface is \(\rho=\sqrt{m_m/m}=2.58\) for every \(\lambda\), and such a step alone transmits \(4\rho/(1+\rho)^2=0.80\).

### Deep below the top

At the Fermi level Numerov gives \(2.8\times10^{-14}\) and WKB \(1.5\times10^{-14}\), a ratio of 1.9. To estimate it, treat the wave at the edge as semiclassical with \(\kappa=\sqrt{\beta\phi}\), ignoring the narrow image well. The outgoing Airy combination \(\mathrm{Bi}+i\,\mathrm{Ai}\) has equal prefactors on both sides of the exit point, so \(|\psi_c|^2=e^{2K}/\kappa\). Also \(\psi_c'=-\kappa\psi_c\) to leading order. With \(\eta=m_m\kappa/(mk_m)\), this means \(\operatorname{Im}Y=\eta\) and \(\operatorname{Re}Y=\eta e^{-2K}\), and (2) becomes

\[
T\simeq\frac{4\eta}{1+\eta^2}\,e^{-2K}.
\]

Here \(\kappa=3.07\) and \(k_m=11.5\) nm\(^{-1}\), so \(\eta=1.8\) and the prefactor is 1.7. This is close to the factor 1.9, but partly because errors cancel: the neglected image well lowers \(|\psi_c'/\psi_c|\) and raises \(|\psi_c|^2\). At the Fermi level the estimate is good to about 20% for metal masses of 0.15, 1 and 3 \(m_e\); at 0.2 eV below the top it is too high by factors of 2.1, 1.6 and 1.06 respectively. Kemble lacks the prefactor as WKB does, since the two are equal at large \(K\).

## Real gate stacks

The inputs are rough values for TiN on hafnium oxide; mass and barrier vary between films. The field is 0.6 of a rough breakdown field of 5 MV/cm. Several neglected effects exceed Kemble's 3% error:

- Static screening (\(\varepsilon_r\approx20\)) in place of optical raises the top by 0.16 eV.
- At an ordered interface parallel momentum is conserved (disorder relaxes this), so transverse energy \(E_\parallel\) in the metal costs \(E_\parallel m_m/m\) in the oxide. For \(E_\parallel=k_BT=0.034\) eV at 400 K, the threshold in normal energy rises by \((m_m/m-1)E_\parallel=0.20\) eV. Hot electrons can have a much larger \(E_\parallel\), and the rise grows in proportion.
- Without scattering, a second metal 10 nm away reflects coherently. Within 0.2 eV of the top it multiplies \(T\) by 0.79 to 1.21 if it is modelled as an abrupt step without image force, and by 0.66 to 1.39 if it has its own image well, cut in the same way.
- With a rough free path of 1 nm, a fraction \(e^{-0.516}=0.60\) reaches the top unscattered, and the coherent reflection of the previous item is almost wholly lost.

By the table, a rise of 0.2 eV would take an electron from \(T\approx0.52\) to about 0.19, if the barrier kept its shape.

In this one-dimensional model, thermal leakage by tunnelling does not test the threshold. It is of Fowler–Nordheim type, since an electron at the Fermi level leaves the barrier 8 nm from the metal, inside the oxide. Leaving out traps, which often dominate real hafnium-oxide leakage, and the parallel-momentum cost, weighting \(T(E)\) by the thermal supply \(\ln(1+e^{-E/k_BT})\) at 400 K puts the mean normal energy of the current 0.03 eV above the Fermi level. The part within 0.2 eV of the top is about \(2\times10^{-12}\) of the total. For this leakage, carried near the Fermi level, the band structure of the gap matters more than the choice of formula. Replacing \(\kappa^2=\beta u\), with \(u=V-E\), by the two-band form \(\beta u(1-u/E_g)\), \(E_g=5.8\) eV, multiplies the WKB result by 57 at the Fermi level, but by 1.02 at 0.2 eV below the top.

## Which setting to use

- **Hot-carrier or photo-injection near threshold:** integrate numerically. The \(T(E)\) found here is for normal incidence. Where parallel momentum is conserved, include the transverse energies of the arriving electrons, which can matter far more than the choice of formula. Take \(h\) well below \(x_c\), halve it, move the far end outwards, and accept \(T\) when neither changes it. Then vary \(W\), \(m_m\) and the cut \(x_c\); the spread shows how sensitive the result is to these choices.
- **Kemble:** use it near the top if \(|d(1/k)/dx|\ll1\) on both sides and the masses are nearly equal. Elsewhere it is a smooth estimate whose error must be found by integration. With the quadrature given here, stop below \(E=\phi\).
- **WKB:** use it for \(K\gg1\), where a prefactor of order one is tolerable or is supplied roughly by the estimate above. Settle the dispersion in the gap first. Near the top it fails even for a parabola, giving 1 where the answer is 1/2.
